# Tinkham's terahertz transmission formula for a thin conducting film on a substrate: a numerical check

```python
"""
Result under test: the first terahertz pulse through a thin conducting film on
a substrate, divided by that through the bare substrate, is
    T = (n_in + n_sub) / (n_in + n_sub + s),     s = Z0 * sigma * d.
n_in, n_sub : real refractive indices before the film and of the substrate
sigma, d   : film conductivity and thickness; Z0 : impedance of free space
q          : k0*d, vacuum phase across the film; eps_b : film background
Fields vary as exp(-i omega t). Internal units are SI.
The independent roads are integration of Maxwell's equations through the film
and a time-gated pulse through the complete finite stack.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

c, e, eps0 = const.c, const.e, const.epsilon_0
Z0 = 1 / (eps0 * c)


def tinkham(n_in, n_sub, s):
    return (n_in + n_sub) / (n_in + n_sub + s)


def first_order_bracket(n_in, n_sub, eps_b, s):
    return eps_b - n_in**2 + (n_sub - n_in) * s / 2 + s**2 / 6


def maxwell_ratio(n_in, n_sub, eps_b, s, q, profile=lambda u: 1.0):
    """Integrate E and h=Z0*H from the substrate back to the front face."""
    def front(eps, sheet):
        def rhs(u, y):
            return np.array([1j*q*y[1],
                             (1j*q*eps - sheet*profile(u))*y[0]])
        sol = solve_ivp(rhs, (1.0, 0.0), np.array([1, n_sub], complex),
                        method="DOP853", rtol=1e-12, atol=1e-14)
        assert sol.success
        field, h = sol.y[:, -1]
        return (field + h/n_in)/2, field
    incident_ref, _ = front(n_in**2, 0.0)
    incident_film, field_front = front(eps_b, s)
    return incident_ref/incident_film, field_front


# Thin limit, error law and nonuniform film, for two incident media
for n_in in (1.0, 1.5):
    n_test, eps_test, s_test = 3.1, 9.0, 2.0 + 1.3j
    ideal = tinkham(n_in, n_test, s_test)
    errors = []
    for q_test in (2e-5, 1e-5):
        ratio, _ = maxwell_ratio(n_in, n_test, eps_test, s_test, q_test)
        errors.append(abs(ratio - ideal))
    assert errors[1] < 1e-4
    assert abs(errors[0]/errors[1] - 2) < 0.01
    measured_bracket = ((n_in+n_test)/ratio - n_in-n_test-s_test)/(-1j*q_test)
    expected = first_order_bracket(n_in, n_test, eps_test, s_test)
    assert abs(measured_bracket/expected - 1) < 1e-3
    ramp, _ = maxwell_ratio(n_in, n_test, eps_test, s_test, 1e-5,
                            lambda u: 2*u)
    assert abs(ramp/ideal - 1) < 1e-4

# Rough GaAs inputs and chosen geometry
density, mobility = 1e24, 0.3
mass = 0.067 * const.m_e
eps_b, n_air = 12.9, 1.0
n_sub = np.sqrt(eps_b)
d, L, mismatch = 200e-9, 500e-6, 1e-6
temperature, gap_eV, barrier_V = 300.0, 1.42, 0.7
field_in_film = 1e4
tau = mobility * mass / e
sigma0 = density * e * mobility


def drude(f):
    return sigma0/(1 - 2j*np.pi*f*tau)


# Pulse simulation: frequency grid contains 0.5, 1 and 2 THz
N, dt = 10000, 0.02e-12
time = np.arange(N)*dt
freq = np.fft.rfftfreq(N, dt)
f_safe = freq.copy()
f_safe[0] = freq[1]  # the pulse has no zero-frequency component
k0 = 2*np.pi*f_safe/c
f_center, launch = 1e12, 5e-12
pulse = ((freq/f_center)**2*np.exp(-(freq/f_center)**2)
         * np.exp(-2j*np.pi*freq*launch))


def film_index(thinning=1.0):
    sigma = drude(f_safe)*thinning
    return np.sqrt(eps_b + 1j*sigma/(eps0*2*np.pi*f_safe))


def stack_transmission(layers):
    """Transmission from air to air through (index, thickness) layers."""
    E = np.ones_like(k0, dtype=complex)
    h = n_air*np.ones_like(E)
    for index, width in reversed(layers):
        phase = index*k0*width
        E, h = (np.cos(phase)*E - 1j*np.sin(phase)*h/index,
                -1j*index*np.sin(phase)*E + np.cos(phase)*h)
    return 2/(E + h/n_air)


def gated(transfer, start, stop):
    # numpy transforms use the opposite time sign, hence the conjugates
    trace = np.fft.irfft(np.conj(transfer)*pulse, N)
    trace = np.where((time >= start) & (time < stop), trace, 0)
    return np.conj(np.fft.rfft(trace))


arrival = launch + n_sub*L/c
round_trip = 2*n_sub*L/c
gate1 = (0.0, arrival + round_trip/2)
gate2 = (gate1[1], gate1[1] + round_trip)
thin = 100.0
H_ref = stack_transmission([(n_air, d), (n_sub, L)])
H_film = stack_transmission([(film_index(), d), (n_sub, L)])
H_ref_thin = stack_transmission([(n_air, d/thin), (n_sub, L)])
H_thin = stack_transmission([(film_index(thin), d/thin), (n_sub, L)])
ref1, film1 = gated(H_ref, *gate1), gated(H_film, *gate1)
ref_thin1, thin1 = gated(H_ref_thin, *gate1), gated(H_thin, *gate1)

frequencies = (0.5e12, 1e12, 2e12)
table = []
for f in frequencies:
    i = int(round(f*N*dt))
    assert abs(freq[i]/f - 1) < 1e-12
    s_f, q_f = Z0*drude(f)*d, 2*np.pi*f*d/c
    formula = tinkham(n_air, n_sub, s_f)
    simulated = film1[i]/ref1[i]
    assert abs((thin1[i]/ref_thin1[i])/formula - 1) < 5e-4
    direct, _ = maxwell_ratio(n_air, n_sub, eps_b, s_f, q_f)
    assert abs(simulated/direct - 1) < 1e-6
    table.append((f, formula, simulated))

# Echo formula, tested in the thin limit
i1 = int(round(1e12*N*dt))
omega, f1 = 2*np.pi*1e12, 1e12
s, q = Z0*drude(f1)*d, omega*d/c
T_formula, T_sim = table[1][1:]
r_back = (n_sub-n_air)/(n_sub+n_air)
r_film = (n_sub-n_air-s)/(n_sub+n_air+s)
echo_phase = np.exp(2j*n_sub*omega*L/c)
echo_film = gated(H_thin, *gate2)[i1]/thin1[i1]
echo_ref = gated(H_ref_thin, *gate2)[i1]/ref_thin1[i1]
assert abs(echo_film - r_back*r_film*echo_phase) < 1e-3
assert abs(echo_ref - r_back**2*echo_phase) < 1e-6
band = (freq >= 0.9e12) & (freq <= 1.1e12)
ideal_band = tinkham(n_air, n_sub, Z0*drude(freq[band])*d)
echo_error = np.max(np.abs((H_film/H_ref)[band]/ideal_band - 1))

# Unequal substrates, compared at one common plane behind both samples
H_ref_shift = stack_transmission([(n_air, d/thin), (n_sub, L),
                                  (n_air, mismatch)])
H_thick = stack_transmission([(film_index(thin), d/thin),
                              (n_sub, L+mismatch)])
T_shift_sim = gated(H_thick, *gate1)[i1]/gated(H_ref_shift, *gate1)[i1]
shift_phase = (n_sub-n_air)*omega*mismatch/c
T_shift = T_formula*np.exp(1j*shift_phase)
assert abs(T_shift_sim/T_shift - 1) < 5e-4


def extract(T):
    sigma = (n_air+n_sub)*(1/T-1)/(Z0*d)
    time_constant = sigma.imag/(omega*sigma.real)
    mu = e*time_constant/mass
    number = abs(sigma)**2/sigma.real/(e*mu)
    return sigma, number, mu


sigma_true = drude(f1)
# Recover the input from the pulse simulation in the thin limit
_, n_thin, mu_thin = extract(thin1[i1]/ref_thin1[i1])
assert abs(n_thin/density-1) < 5e-3 and abs(mu_thin/mobility-1) < 5e-3
sigma_sim, n_sim, mu_sim = extract(T_sim)
sigma_shift, n_shift, mu_shift = extract(T_shift)
bracket = first_order_bracket(n_air, n_sub, eps_b, s)
T_corrected = (n_air+n_sub)/(n_air+n_sub+s-1j*q*bracket)
assert abs(T_corrected/T_sim - 1) < 1e-3
_, E_front = maxwell_ratio(n_air, n_sub, eps_b, s, q)

# Rough sizes of material effects outside the transmission model
depletion = np.sqrt(2*eps_b*eps0*barrier_V/(e*density))
k_F = (3*np.pi**2*density)**(1/3)
E_F = (const.hbar*k_F)**2/(2*mass)
v_F = const.hbar*k_F/mass
alpha = (1-mass/const.m_e)**2/gap_eV
mass_rise = 2*alpha*E_F/e
n_f = film_index()[i1]
penetration = 1/(omega/c*n_f.imag)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_complex(label, value, unit=""):
    print(f"{label}: {value.real:.4f} {value.imag:+.4f}i {unit}".rstrip())


show("Free-space impedance Z0", Z0, "ohm", 6)
show("Electron density (input)", density/1e6, "cm^-3")
show("Mobility (input)", mobility*1e4, "cm2/Vs")
show("Effective mass (input)", mass/const.m_e, "m_e")
show("Film permittivity (input)", eps_b)
show("Substrate index", n_sub)
show("Film thickness (input)", d*1e9, "nm")
show("Substrate thickness (input)", L*1e6, "um")
show("Scattering time", tau*1e15, "fs")
show("DC conductivity", sigma0/100, "S/cm")
show("DC sheet resistance", 1/(sigma0*d), "ohm")
show("omega*tau at 1 THz", omega*tau)
show_complex("Conductivity at 1 THz", sigma_true/100, "S/cm")
show_complex("s = Z0*sigma*d at 1 THz", s)
for f, formula, simulated in table:
    for name, value in (("formula", formula), ("gated simulation", simulated)):
        print(f"T at {f/1e12:g} THz, {name}: |T| = {abs(value):.4f}, "
              f"phase = {np.angle(value, deg=True):.3f} deg")
show_complex("T at 1 THz, formula", T_formula)
show("k0*d at 1 THz", q)
show_complex("First-order bracket B", bracket)
show("k0*d*|B|/|n1+n3+s|", 100*q*abs(bracket)/abs(n_air+n_sub+s), "%")
show("k0*d*|B|/|s|", 100*q*abs(bracket)/abs(s), "%")
show("Field change across film", 100*abs(E_front-1), "%")
show("Field penetration depth in film material", penetration*1e9, "nm")
show_complex("Conductivity extracted from simulation", sigma_sim/100, "S/cm")
show("Density extracted from simulation", n_sim/1e6, "cm^-3")
show("Mobility extracted from simulation", mu_sim*1e4, "cm2/Vs")
show("Echo delay", round_trip*1e12, "ps")
show("First echo/main amplitude, reference", r_back**2)
show("First echo/main amplitude at one terahertz, film formula", abs(r_back*r_film))
show("Largest ungated error in T, 0.9-1.1 THz", 100*echo_error, "%")
show("Substrate mismatch (input)", mismatch*1e6, "um")
show("Phase from mismatch at 1 THz", np.degrees(shift_phase), "deg")
show_complex("Conductivity with mismatch", sigma_shift/100, "S/cm")
show("Density with mismatch", n_shift/1e6, "cm^-3")
show("Mobility with mismatch", mu_shift*1e4, "cm2/Vs")
show("Surface barrier (rough input)", barrier_V, "V", 2)
show("Surface depletion width", depletion*1e9, "nm", 3)
show("Depleted share of film", 100*depletion/d, "%", 3)
show("Temperature (input)", temperature, "K")
show("Thermal energy", const.k*temperature/e*1000, "meV", 3)
show("Zero-temperature Fermi energy", E_F/e*1000, "meV", 3)
show("Band gap (rough input)", gap_eV, "eV", 3)
show("Zero-temperature nonparabolic mass rise (rough)", 100*mass_rise, "%", 2)
show("Mean free path at Fermi speed", v_F*tau*1e9, "nm", 3)
show("Terahertz field in film (input)", field_in_film/1e5, "kV/cm")
show("DC drift speed/Fermi speed", 100*mobility*field_in_film/v_F, "%", 2)
print("no test failed")
```

Printed output:

```
Free-space impedance Z0: 376.73 ohm
Electron density (input): 1e+18 cm^-3
Mobility (input): 3000 cm2/Vs
Effective mass (input): 0.067 m_e
Film permittivity (input): 12.9
Substrate index: 3.592
Film thickness (input): 200 nm
Substrate thickness (input): 500 um
Scattering time: 114.3 fs
DC conductivity: 480.7 S/cm
DC sheet resistance: 104 ohm
omega*tau at 1 THz: 0.718
Conductivity at 1 THz: 317.1381 +227.7209i S/cm
s = Z0*sigma*d at 1 THz: 2.3895 +1.7158i
T at 0.5 THz, formula: |T| = 0.5824, phase = -8.400 deg
T at 0.5 THz, gated simulation: |T| = 0.5824, phase = -8.130 deg
T at 1 THz, formula: |T| = 0.6387, phase = -13.808 deg
T at 1 THz, gated simulation: |T| = 0.6388, phase = -13.278 deg
T at 2 THz, formula: |T| = 0.7629, phase = -16.390 deg
T at 2 THz, gated simulation: |T| = 0.7640, phase = -15.314 deg
T at 1 THz, formula: 0.6203 -0.1524i
k0*d at 1 THz: 0.004192
First-order bracket B: 15.4574 +3.5900i
k0*d*|B|/|n1+n3+s|: 0.9253 %
k0*d*|B|/|s|: 2.261 %
Field change across film: 2.038 %
Field penetration depth in film material: 2043 nm
Conductivity extracted from simulation: 319.0820 +219.1084i S/cm
Density extracted from simulation: 1.022e+18 cm^-3
Mobility extracted from simulation: 2869 cm2/Vs
Echo delay: 11.98 ps
First echo/main amplitude, reference: 0.3186
First echo/main amplitude at one terahertz, film formula: 0.1356
Largest ungated error in T, 0.9-1.1 THz: 40.68 %
Substrate mismatch (input): 1 um
Phase from mismatch at 1 THz: 3.112 deg
Conductivity with mismatch: 328.1346 +177.0824i S/cm
Density with mismatch: 1.173e+18 cm^-3
Mobility with mismatch: 2255 cm2/Vs
Surface barrier (rough input): 0.7 V
Surface depletion width: 31.6 nm
Depleted share of film: 15.8 %
Temperature (input): 300 K
Thermal energy: 25.9 meV
Zero-temperature Fermi energy: 54.4 meV
Band gap (rough input): 1.42 eV
Zero-temperature nonparabolic mass rise (rough): 6.7 %
Mean free path at Fermi speed: 61.1 nm
Terahertz field in film (input): 0.1 kV/cm
DC drift speed/Fermi speed: 0.56 %
no test failed
```
